What the thermal quenching slope of acceptor luminescence in n-type GaN measures

**Q:** Take a defect luminescence band in n-type GaN that fades on warming. I plot ln(I_low/I − 1) against 1/kT, where I_low is the low-temperature intensity, and find a falling straight line whose slope has magnitude 0.45 eV. The luminescence lifetime shortens along with the intensity. I conclude that electrons reach the defect over a 0.45 eV barrier and recombine there without light. What else could it be?

**A:** Ask first which carrier the defect is holding while it waits to emit. Suppose it is an acceptor. In n-type material it is normally filled with an electron, hence negatively charged. Light creates a hole, the acceptor captures it, and the band appears when a conduction electron drops into that bound hole. With few electrons and a small capture coefficient, the wait is long. What can a bound hole do meanwhile if the crystal is warm?

**Q:** It can be thermally emitted to the valence band. But that isn't recombination. The hole still exists.

**A:** Right, so we must follow it further. Let h be the density of holes on the acceptors, p the density of free holes, and G the generation rate per volume. A free hole is captured by the acceptors at a rate a and lost through all other channels at a rate b, both per second. A bound hole is emitted at a rate Q and recombines radiatively at a rate 1/τ. In steady state the free and bound holes obey

G + Qh = (a + b)p

ap = (Q + 1/τ)h.

I assume uniform material, excitation weak enough that the electron density n is nearly constant and few acceptors hold holes, and a competing centre that does not send its holes back. Then a = C_p N_A and 1/τ = C_n n, where N_A is the acceptor density and C_p and C_n are the acceptor's capture coefficients for holes and for electrons (the latter radiative).

**Q:** I can eliminate p. The second equation gives p = (Q + 1/τ)h/a. I put that into the first and use η₀ = a/(a + b), the fraction of free holes that the acceptors win:

G = (Q + 1/τ)h/η₀ − Qh = [1/τ + (1 − η₀)Q]h/η₀.

The emission rate per volume is I = h/τ, so

I = Gη₀/(1 + x),  x = (1 − η₀)Qτ.

This has the form of my quenching curve, and I never put in nonradiative capture at the acceptor.

**A:** Now look at the factor 1 − η₀. What happens if there is no other channel?

**Q:** Then b = 0, η₀ = 1 and x = 0. There is no quenching, however fast the holes are emitted.

**A:** They are recaptured until they give light. In a numerical integration of the rate equations at 340 K, with the competing channels removed, the yield I/G is 1.000. Ionisation opens the door, but quenching also needs somewhere else for the hole to go.

You can see this from the history of a single hole. Let Y be the probability that a free hole eventually gives defect light. It reaches an acceptor first with probability η₀. There it emits light with probability r = (1/τ)/(Q + 1/τ) = 1/(1 + Qτ), and otherwise becomes free and starts again:

Y = η₀[r + (1 − r)Y].

Solving for Y gives

Y = η₀r/[1 − η₀(1 − r)] = η₀/(1 + Qτ − η₀Qτ),

where the last step multiplies top and bottom by 1 + Qτ. This is the same result.

**Q:** The slope must then come from Q. Am I free to choose its activation energy and prefactor?

**A:** No. Detailed balance ties emission to capture. Measure the Fermi level F and the ionisation energy E_A upward from the valence-band edge. In a nondegenerate valence band with effective density of states N_V, equilibrium gives

p = N_V exp(−F/kT)

N_A⁰/N_A⁻ = g exp[(E_A − F)/kT].

Here N_A⁰ counts acceptors holding a hole, N_A⁻ the ionised ones, and g is the ratio of neutral to ionised site degeneracy. Capture and emission must balance:

C_p p N_A⁻ = Q N_A⁰.

Substitute the two equilibrium expressions. F cancels, leaving

Q = C_p p₁,  p₁ = (N_V/g) exp(−E_A/kT).

This coefficient belongs to the defect and the band, so it also applies under illumination as long as the free holes have the lattice temperature.

**Q:** So the slope is E_A?

**A:** Nearly. Suppose the hole capture cross sections do not depend on temperature. Then C_p grows as the thermal speed, T^(1/2), and N_V grows as T^(3/2). If the other losses are also mainly capture with a constant cross section, b/a and hence η₀ are constant. With τ constant too,

x ∝ T² exp(−E_A/kT).

Write β = 1/kT. Then ln T² = −2 ln β + constant, and

−d(ln x)/dβ = E_A + 2/β = E_A + 2kT.

Since I_low = Gη₀, your plotted quantity I_low/I − 1 is x itself.

**Q:** Put numbers on it.

**A:** Take rough, round parameters in the regime of a zinc-like acceptor in GaN: E_A = 0.40 eV, g = 2, n = 3×10¹⁶ cm⁻³ and N_A = 10¹⁶ cm⁻³. At 300 K let C_p = 5×10⁻⁷ cm³/s, and let C_n = 10⁻¹² cm³/s at all temperatures. The competing centre, S, has density 2×10¹⁵ cm⁻³ and hole capture coefficient 6×10⁻⁷ cm³/s at 300 K. Band-edge recombination adds 5×10⁻¹¹ cm³/s times n. Thus

a = 5×10⁻⁷ × 10¹⁶ = 5.0×10⁹ s⁻¹

b = 6×10⁻⁷ × 2×10¹⁵ + 5×10⁻¹¹ × 3×10¹⁶ = 1.202×10⁹ s⁻¹

η₀ = 5.0/(5.0 + 1.202) = 0.806

τ = 1/(10⁻¹² × 3×10¹⁶) = 33.3 µs.

For a hole mass of one free-electron mass, N_V = 2.51×10¹⁹ cm⁻³ at 300 K. This gives p₁ = 2.39×10¹² cm⁻³ and Q = 1.20×10⁶ s⁻¹. Then

x = 0.1937 × 1.196×10⁶ × 33.33×10⁻⁶ ≈ 7.7,

so I/I_low = 1/8.7 = 0.115.

For an independent comparison I use the numerical solution of nonlinear equations that keep acceptor filling, the change in n, and re-emission from S, taken as 1.0 eV deep. With G = 10¹⁸ cm⁻³ s⁻¹, the largest relative error of the yield formula at eight temperatures from 120 to 430 K is 6×10⁻⁴. A straight-line fit to that solution from 270 to 340 K has a slope of 0.452 eV. Subtracting 2kT = 0.052 eV, averaged over the window, returns 0.400 eV, or 400 meV.

**Q:** That is my 0.45 eV. Suppose I had simply plotted ln I?

**A:** You would have found 0.388 eV in the same window. Since I ∝ 1/(1 + x),

d(ln I)/dβ = [x/(1 + x)](E_A + 2kT).

At half quenching x = 1 and only half the slope is visible. Incomplete quenching lowers the answer and the 2kT term raises it. Their near-cancellation here depends on the window, so the closeness to 0.40 eV is no reason to trust that plot.

**Q:** You still have a capture coefficient in Q. If the acceptor captures holes over a barrier, emission must cross it too. Won't the slope contain that barrier?

**A:** The slope of Q will. For the intensity, write out the reciprocal yield:

G/I = 1/η₀ + [(1 − η₀)/η₀]Qτ.

Use 1/η₀ = 1 + b/a, then (1 − η₀)/η₀ = b/a, and finally Q/a = p₁/N_A:

G/I = 1 + b/a + bτp₁/N_A.

The last term contains no C_p. When it dominates, Qτ ≫ 1, so a bound hole is far more likely to be emitted than to recombine. Capture and emission then nearly balance, ap ≈ Qh, and the ratio h/p of bound to free holes approaches its equilibrium value a/Q = N_A/p₁. A barrier slows both directions equally and drops out.

I can show this with the slope of ln(G/I) from 380 to 430 K. It is 0.469 eV without a barrier and 0.469 eV with a 0.10 eV hole capture barrier at the acceptor. A 0.10 eV barrier at S instead raises it to 0.569 eV, because S controls b. In each comparison the capture coefficients at 300 K are held fixed.

**Q:** So a capture barrier can enter the slope after all, but at a different defect.

**A:** Yes. To read off E_A you need to know, or bound, the temperature dependence of bτ. At lower temperature, a barrier at the acceptor also changes b/a, so a constant I_low is then no longer the right reference. With the 0.10 eV barrier the intensity at 270 K is about 29 times its value at 120 K, and taking the peak intensity as reference gives a slope of 0.484 eV from 270 to 340 K instead of 0.452 eV.

There is one more subtlety in the name "ionisation energy". Suppose the level moves linearly, E_A(T) = E₀ − αT. Then

exp[−E_A(T)/kT] = exp(α/k) exp(−E₀/kT).

The shift changes the prefactor, not the slope. For α = 0.1 meV/K, the ionisation energy at 300 K is 0.370 eV, yet the fitted slope changes by less than 0.1 meV. The slope measures E₀ = E_A − T dE_A/dT, the ionisation enthalpy.

**Q:** I accept that escape can make my curve. But I also have the lifetime. A hole that escapes and comes back should behave differently from one destroyed on the spot.

**A:** Work it out. After the light is switched off,

dp/dt = Qh − (a + b)p

dh/dt = ap − (Q + 1/τ)h.

Free holes respond in 1/(a + b), about 0.16 ns, while a bound hole stays on its acceptor for 1/(Q + 1/τ), about 0.8 µs at 300 K. So p follows h as p = Qh/(a + b). Substituting, and using a/(a + b) = η₀,

dh/dt = −[1/τ + (1 − η₀)Q]h = −[(1 + x)/τ]h.

The slow decay time is τ/(1 + x). As long as τ and η₀ are constant, it falls by the same factor as the intensity. Now do your own mechanism.

**Q:** There is no hole emission. A captured hole meets an electron radiatively at C_n n or nonradiatively at C_nr n. With R = C_nr/C_n, a fraction 1/(1 + R) gives light:

I = Gη₀/(1 + R).

The total loss rate is C_n n + C_nr n = (1 + R)/τ, so the lifetime is τ/(1 + R). That is also the same factor. The lifetime tells me nothing?

**A:** It tells you that bound holes disappear faster, not where they go. To make the contest fair, give your mechanism the fitted slope and prefactor:

R = 3.05×10⁸ exp(−0.452 eV/kT).

At 300 K, I/I_low is 0.115 for escape and 0.114 for capture. On a grid from 200 to 340 K the two curves differ by at most 0.0053 of the low-temperature intensity. Between 120 and 300 K the decay time falls from 33.3 to 3.82 µs for escape, and from 33.3 to 3.80 µs for capture.

**Q:** Then what can separate them?

**A:** Look for the missing holes. In your mechanism they end at the acceptor. In mine they return to the valence band, where other centres can use them. From the second steady-state balance, with h = Iτ,

p = (1 + Qτ)I/a.

Insert I = Gη₀/(1 + x) and η₀/a = 1/(a + b):

p = [G/(a + b)] × (1 + Qτ)/(1 + x).

The first factor is the free-hole density without emission from the acceptor. The second is the rise caused by escape. It starts at 1 and, since x = (1 − η₀)Qτ, tends to 1/(1 − η₀) at strong quenching. Here that limit is 5.2. At 340 K the numerical solution gives a rise of 5.08, against 5.10 from the formula. Your mechanism gives 0.998, which is no rise.

**Q:** So another luminescence band fed by the same holes should brighten as mine fades.

**A:** Yes, by up to that factor, provided its own efficiency stays fixed. A real band may also lose efficiency on warming, so the absence of a visible rise is weak evidence. A step in several other bands, at the temperature where yours quenches, is much stronger evidence. The size of the step should also match η₀: if the acceptor was capturing few of the holes, returning them makes little difference.

A second test is doping. Escape competes with the arrival of an electron, so x contains τ = 1/(C_n n). More electrons shorten the wait, and a higher temperature is needed for the hole to get out first.

**Q:** In my mechanism both rates are proportional to n, so R does not change.

**A:** That is the contrast. Define the half-quenching temperature by I = I_low/2. For escape it is 268 K, rising to 304 K when n is increased tenfold. For capture it also starts at about 268 K, and it moves by only about 0.1 K. Both comparisons hold the defect densities and capture coefficients fixed.

In real samples doping may change the competing defects as well, and they also move the escape curve. At the original n, cutting the density of S tenfold raises the half-quenching temperature from 268 to 301 K. A shift from either cause speaks against your mechanism, because with constant η₀ its I/I_low contains neither n nor b. For a modest change in n, the absence of a shift is not decisive until the defect densities are controlled, since more competing centres can cancel the effect of more electrons. They can do so fully only if n rises by less than a factor 1/(1 − η₀), here 5.2, because the fraction of holes lost to them cannot exceed 1. And if nonradiative capture needed two electrons, R would be proportional to n and more electrons would move the quenching to lower temperature, opposite to escape. The prediction of no shift belongs to your one-electron mechanism.

**Q:** Does the prefactor help?

**A:** As a warning. Your fit needs a capture coefficient whose high-temperature prefactor is 3.05×10⁸ × 10⁻¹² = 3.05×10⁻⁴ cm³/s. Dividing by the mean electron thermal speed at 300 K, for a mass of 0.2 free-electron masses, gives a cross section of about 1270 nm². That is a disc of radius 20 nm, very large for a neutral defect. In the escape picture the large number has an ordinary origin. It is roughly (1 − η₀)C_p × N_V/(gn) × exp(2), with all values taken at 300 K. The hole capture coefficient is already large, N_V/(gn) ≈ 420 reflects the many band states open to the hole, and exp(2) ≈ 7.4 comes from the 2kT in the slope. But a prefactor is a long extrapolation, and a barrier that falls with temperature can inflate it, as the moving level did above. It is a reason for suspicion, not a proof.

**Q:** Could both mechanisms act at once?

**A:** Certainly. Replace 1/τ in the second hole balance by (1 + R)/τ, but keep I = h/τ for the light. The same elimination gives

G = [(1 + R)/τ + (1 − η₀)Q]h/η₀

I = Gη₀/(1 + R + x).

The quenching terms add. The slope of ln(R + x) is the average of the two separate slopes, weighted by R and x. If R ≫ x, you are measuring a nonradiative capture barrier after all. My claim is that the Arrhenius slope by itself does not tell you which term you have.

**Q:** How far is this model from an actual GaN sample?

**A:** A zinc acceptor level near 0.4 eV and microsecond lifetimes are reasonable as rough values. The density and capture coefficient of the competing centre are free choices here, and the yield of 0.81 follows from them. The excitation is also weak: it fills 0.3% of the acceptors at 120 K. Raising G a hundredfold fills 23.5% and lowers the fitted slope by 6 meV.

Other idealisations move the slope by similar amounts, each changed separately. If the donors are 30 meV deep, n at 300 K is only 90% of the net donor density. As the donors ionise further on warming, n rises and τ falls, which lowers the slope by 6 meV. The lifetime is affected much more. At 120 K n is only about 41% of the net donor density, so the decay time falls from about 81 to 3.9 µs between 120 and 300 K, about twice the factor by which the intensity falls. Both mechanisms share this extra factor through τ. If C_n varies as T^(−1/2), τ grows as T^(1/2) and the slope rises by 13 meV, or kT/2. Splitting the valence band into three equal bands at 0, 6 and 22 meV raises it by 6 meV, because some holes are emitted to the lower bands. Neighbouring ions could lower E_A itself by roughly 6 to 11 meV. Simple Coulomb estimates span this range, depending on the length taken for the ion separation. Electron degeneracy is slight here, with n at 1.3% of the conduction-band density of states, but that figure is 13% in the tenfold-doped case.

These are corrections of ten or so meV to a 400 meV energy. The assumption of constant hole capture cross sections can matter more. If the hole capture coefficients of both centres fell as 1/T instead of rising as T^(1/2), the slope would drop by 1.5kT, about 39 meV. A thermally activated competitor is more serious still: about 0.084 eV of a 0.10 eV barrier would appear in the slope of your plot from 270 to 340 K, and all of it at strong quenching. Nearer the onset the growing b/a term dominates the plot, and from 230 to 280 K the slope falls by about 0.08 eV instead. The simple law also fails if the excitation changes n substantially, if the competing centre re-emits an appreciable share of its holes before they recombine there, or if a large share of the acceptors hold holes. I would not carry it over unchanged to high-resistivity material, where n is not fixed by doping.

**Q:** So for my 0.45 eV, what should I write down?

**A:** Write "activation energy of quenching, 0.45 eV", and leave the mechanism open until you know where the holes went. If other hole-fed bands rise together as this one falls, and the quenching moves to higher temperature with n in samples with comparable defect densities, escape is the better reading. Then subtract the 2kT term, if its assumptions hold, and report about 0.40 eV as the acceptor's ionisation enthalpy. It equals the ionisation energy only if the level does not move with temperature. If neither happens, and the other bands are efficient enough to have shown a rise, your capture barrier remains a serious candidate. The values behind both readings are in the numerical output below.

Computed values

```
Input EA 0.40 eV; site degeneracy ratio 2
Input n 3.0e+16, NA 1.0e+16, competitor NS 2.0e+15 cm^-3
Input hole capture at 300 K: A 5.0e-07, S 6.0e-07 cm^3/s
Input electron capture: A 1.0e-12, S 1.0e-07 cm^3/s
Input band-edge coefficient 5.0e-11 cm^3/s; G 1.0e+18 cm^-3 s^-1
Input masses: hole 1.0, electron 0.2 m0; permittivity 9.5; S depth 1.0 eV
NV at 300 K 2.509e+19 cm^-3; p1 2.392e+12 cm^-3
Hole rates at 300 K: a 5.000e+09, b 1.202e+09 1/s
Unquenched yield eta0 0.8063; tau 33.33 us
Hole emission rate at 300 K: law 1.1962e+06, equilibrium 1.1962e+06 1/s
Quenching term (1-eta0)*Q*tau at 300 K 7.725
Largest relative error of law, 120-430 K 6.2e-04
Fit 270-340 K: slope of ln(Ilow/I-1) 0.4520 eV
Correction 2kT 0.0523 eV; recovered EA 0.3998 eV = 399.8 meV
Slope of raw ln I in same window 0.3876 eV
Yield at 340 K with no other channel 1.00000
Slope of ln(G/I), 380-430 K: 0.4689 eV
Same, 0.10 eV hole barrier at A: 0.4690 eV
Same, 0.10 eV hole barrier at S: 0.5692 eV
Rival: barrier 0.4520 eV, ratio prefactor 3.05e+08
Rival capture prefactor 3.05e-04 cm^3/s; cross section 1267 nm^2
I/Ilow at 250 K: hole escape 0.8045, rival 0.8098
I/Ilow at 275 K: hole escape 0.3861, rival 0.3871
I/Ilow at 300 K: hole escape 0.1147, rival 0.1142
I/Ilow at 325 K: hole escape 0.0325, rival 0.0325
Largest difference of I/Ilow, 200-340 K 0.0053
Decay time, escape: 120 K 33.28, 300 K 3.821 us
Decay time, rival: 120 K 33.28, 300 K 3.803 us
Free-hole rise at 340 K: escape 5.084 (law 5.095), rival 0.998
Half-quenching T, escape: 268.4 K; n x10: 304.4 K
Half-quenching T, rival: 268.5 K; n x10: 268.6 K
Half-quenching T, escape with NS/10: 300.9 K
Slope shift, donor freeze-out (depth 30 meV): -6.1 meV
Ionised share of net donors at 300 K 0.904
Slope shift, electron capture as T^-1/2: +13.0 meV
Slope shift, valence bands at 0, 6, 22 meV: +6.4 meV
Level shift 0.1 meV/K: EA(300 K) 0.370 eV; slope shift +0.03 meV
Slope shift, G x100: -5.8 meV
Acceptor filling at 120 K: 2.68e-03; G x100: 0.235
Coulomb lowering estimate 5.6 meV
Degeneracy measure n/NC at 300 K 0.0134; n x10: 0.134
```
